# Ambipolar threshold separation, transport gap and trap correction in ionic-gated monolayers

A semiconducting monolayer is covered by an ionic liquid and grounded. A positive voltage on the liquid draws electrons into the layer; a negative one draws holes. The conductance therefore has two thresholds, \(V_e\) and \(V_h\), separated by \(\Delta V=V_e-V_h\). The problem is to find what \(e\Delta V\) measures.

Here \(e>0\), energies are in eV, and \(V\) is the potential of a reference electrode in the liquid relative to the channel. The numerical example has these inputs:

- gap \(E_g=2.00\) eV, temperature 300 K, \(kT=25.85\) meV;
- mass \(0.4\,m_e\) and degeneracy 2 (two valleys, one spin each) in both bands;
- double-layer capacitance \(C=7.0\) μF/cm², the same for both polarities.

## (a) Which gap do charging thresholds see?

**Question.** Let \(E(N)\) be the ground-state energy of the layer with \(N\) electrons. Over what range of chemical potential does it stay neutral, and does an exciton shorten that range?

**Solution.** At low temperature the layer takes the \(N\) that minimizes \(E(N)-\mu N\). The states \(N\) and \(N+1\) are level when
\[
E(N+1)-\mu(N+1)=E(N)-\mu N ,
\]
so an electron enters at \(\mu_+=E(N+1)-E(N)\). Likewise one leaves at \(\mu_-=E(N)-E(N-1)\). If \(E(N)\) is convex, so that charges enter one at a time, the neutral range has width
\[
E_g=\mu_+-\mu_-=E(N+1)+E(N-1)-2E(N).
\]
This is the transport gap. The electron and the hole are added in separate experiments, so their mutual attraction does not enter. An exciton is an excited state at fixed \(N\); it sets neither end of the range.

A small interacting system shows the difference: spinless fermions on an eight-site ring, with alternating site energies \(\mp1\), hopping 0.3 and neighbour repulsion 0.8 in the same arbitrary unit. Exact diagonalization gives a neutral plateau 3.51 wide, while the lowest neutral excitation costs 2.81. Without repulsion both are 2.00.

For the monolayer, call the two ends \(E_c\) and \(E_v\), with \(E_g=E_c-E_v\).

## (b) From Fermi level to voltage

**Question.** Relate \(V\) to the Fermi level \(\mu\), measured from the local bands, when the layer holds \(n\) electrons, \(p\) holes and \(N(\mu)\) trapped electrons per area.

**Solution.** Let \(\phi\) be the electrostatic potential of the layer. It shifts electron energies by \(-e\phi\). Grounding fixes the electrochemical potential, \(\mu-e\phi=0\), hence \(e\phi=\mu\).

The layer's charge per area is \(-e(n-p+N)\) plus a constant. Ions of opposite charge balance it, so the liquid lies above the layer by \(e(n-p+N)/C\) plus a constant. Adding the two potentials gives
\[
eV=\mu+\frac{e^2}{C}\,[\,n-p+N(\mu)\,]+\text{constant}.
\]
A donor trap is positive when empty and an acceptor trap is neutral when empty. This changes only the constant, which drops out of \(\Delta V\). Traps are assumed to be in equilibrium at each threshold.

## (c) Tangent thresholds without traps

**Question.** Define a threshold as the voltage where the tangent to the conductance curve reaches zero. For constant mobility and parabolic bands, when is \(e\Delta V=E_g\)? Must \(C\) be large?

**Solution.** A two-dimensional parabolic band has constant density of states \(g=2m/(2\pi\hbar^2)\), the leading 2 being the degeneracy. With \(x=(\mu-E_c)/kT\),
\[
n=\int_{E_c}^{\infty}\frac{g\,dE}{1+e^{(E-\mu)/kT}}=g\,kT\ln(1+e^{x}),\qquad
n'\equiv\frac{dn}{d\mu}=\frac{g}{1+e^{-x}} .
\]
Conductance is proportional to \(n\), so the tangent reaches zero at \(V_e=V-n/(dn/dV)\). Near this threshold \(p\) is negligible. Keeping \(N\) for later use, part (b) gives
\[
e\frac{dV}{d\mu}=1+\frac{e^2}{C}(n'+N'),\qquad
\frac{n}{dn/dV}=\frac{n}{n'}\frac{dV}{d\mu}.
\]
Therefore, apart from the common constant,
\[
eV_e=\mu+\frac{e^2}{C}(n+N)-\frac{n}{n'}-\frac{e^2}{C}\left(n+\frac{nN'}{n'}\right)
=\mu-\frac{n}{n'}+\frac{e^2}{C}\left[N-\frac{nN'}{n'}\right].
\]
The carriers' own capacitive term \(e^2n/C\) has cancelled. Now set \(N=0\) and insert the filling law:
\[
eV_e=E_c+kT\left[x-(1+e^{-x})\ln(1+e^{x})\right]=E_c-kT\,d(x),
\]
\[
d(x)=(1+e^{-x})\ln(1+e^{x})-x .
\]
For holes let \(x_h=(E_v-\mu)/kT\). Then \(p=g\,kT\ln(1+e^{x_h})\) and \(p'=-g/(1+e^{-x_h})\). The charge enters as \(-p\), and the same cancellation leaves
\[
eV_h=\mu-\frac{p}{p'}=E_v-kTx_h+kT(1+e^{-x_h})\ln(1+e^{x_h})=E_v+kT\,d(x_h).
\]
Subtracting, with \(x_e\) the value of \(x\) at the electron tangent,
\[
e\Delta V=E_g-kT\,[d(x_e)+d(x_h)] .
\]
Since \(\ln(1+e^x)>x\) and \(\ln(1+e^x)>0\), \(d\) is positive: the separation lies below the gap. For large \(x\), \(\ln(1+e^x)\approx x+e^{-x}\), so
\[
d(x)\approx(1+e^{-x})(x+e^{-x})-x\approx(x+1)e^{-x}.
\]
The separation thus approaches \(E_g/e\) when both tangents are drawn deep in the degenerate regime. Within this model \(C\) need not be large.

In the example \(g=1.671\times10^{14}\) /(eV cm²), and both tangents are drawn at \(2\times10^{13}\) cm⁻². Inverting the filling law,
\[
x=\ln\!\left(e^{n/(g\,kT)}-1\right)=4.62 .
\]
The two deficits sum to 2.9 meV, and numerical inversion of the voltage balance gives \(\Delta V=1.997\) V. Replacing the liquid by 300 nm of oxide (11.5 nF/cm²), with all else fixed, again gives 1.997 V. This illustrates the cancellation rather than a practical device: the tangent density would need about 280 V across the oxide, a field of 9.3 MV/cm, close to the breakdown of SiO₂.

## (d) The trap correction

**Question.** Let \(N_t\) traps per area lie in the gap. How do they change \(\Delta V\)?

**Solution.** Suppose the traps are full at the electron tangent and empty at the hole tangent, and their occupation no longer changes appreciably at either. Then \(N=N_t\) in the first bracket, \(N=0\) in the second, and both \(N'\) terms are negligible:
\[
\boxed{\,e\Delta V=E_g-kT[d(x_e)+d(x_h)]+\frac{e^2N_t}{C}\,}
\]
The extra voltage charges the traps while the Fermi level crosses the gap. Their energies do not matter, provided they saturate. States that overlap a band and are still filling at the tangent violate this condition; the full brackets of part (c) are then needed.

Apart from accidental cancellation, \(e\Delta V=E_g\) therefore requires \(kT[d(x_e)+d(x_h)]\ll E_g\) and \(e^2N_t/C\ll E_g\). The first is mild at 300 K: in the example the two deficits amount to 2% of the gap at \(x=1\) and 0.14% at \(x=4.62\). The second condition is where a large capacitance helps.

Take a uniform trap density \(D_t=2\times10^{12}\) /(eV cm²) across the gap, plus a peak of \(N_p=5\times10^{12}\) cm⁻² centred 0.60 eV below \(E_c\), with standard deviation 0.05 eV. Then
\[
N_t=(2\times10^{12})(2.00)+5\times10^{12}=9\times10^{12}\ \text{cm}^{-2},\qquad \frac{eN_t}{C}=0.206\ \text{V}.
\]
The formula gives \(2.000-0.003+0.206=2.203\) V, and numerical inversion also gives 2.203 V. In the same idealized oxide model these traps would make the separation 127 V, almost all of it trap charging. At least one tangent point would then need more than 11 MV/cm, so a real SiO₂ gate would be likely to break down first.

## (e) Thresholds at a fixed small density

**Question.** Suppose each threshold is instead the voltage at which the carrier density reaches \(n_{th}\). What replaces the previous result?

**Solution.** From \(n_{th}=g\,kT\ln(1+e^x)\),
\[
\mu_e=E_c+kT\ln\!\left(e^{n_{th}/(g\,kT)}-1\right),\qquad
\mu_h=E_v-kT\ln\!\left(e^{n_{th}/(g\,kT)}-1\right).
\]
The carrier charge changes from \(-p=-n_{th}\) to \(n=n_{th}\), a difference of \(2n_{th}\). Part (b) then gives
\[
e\Delta V=E_g+2kT\ln\!\left(e^{n_{th}/(g\,kT)}-1\right)+\frac{2e^2n_{th}}{C}+\frac{e^2}{C}[N(\mu_e)-N(\mu_h)].
\]
No tangent is taken, so the carriers' capacitive term survives. For \(n_{th}\ll g\,kT\) the logarithm tends to \(\ln[n_{th}/(g\,kT)]\), which is negative: these thresholds are reached while \(\mu\) is still inside the gap.

At \(n_{th}=10^{11}\) cm⁻² the thermal term is \(-0.194\) eV. Without traps the ionic separation is 1.81 V and the oxide separation 4.59 V, so here \(C\) matters even in a clean layer.

With the traps of part (d) the ionic separation becomes 2.01 V. Its closeness to the gap is accidental: traps add \(2.0075-1.8105=0.197\) V, which nearly cancels the thermal term. Agreement with an expected gap is thus no evidence that traps are absent.

## (f) Can the subthreshold swing remove the traps?

**Question.** The swing \(S=dV/d\log_{10}n\) is measured below the electron threshold. When does it supply the trap correction?

**Solution.** There \(n\propto e^{\mu/kT}\), so \(d\mu=kT\ln10\;d\log_{10}n\). The few carriers contribute little charge. If the local trap density is \(D_t\), smooth on the scale of \(kT\), then \(N'=D_t\) and
\[
e\frac{dV}{d\mu}=1+\frac{e^2D_t}{C},\qquad
S=\frac{kT\ln10}{e}\left(1+\frac{e^2D_t}{C}\right).
\]
If the density is uniform through the gap, \(N_t=D_tE_g\), and the tangent result becomes
\[
e\Delta V+kT[d(x_e)+d(x_h)]=E_g\left(1+\frac{e^2D_t}{C}\right).
\]
Dividing the left side by \(S/S_0\), with \(S_0=kT\ln10/e\), returns the gap.

In the example, 0.25 eV below \(E_c\), \(S=62.27\) and \(S_0=59.53\) mV/decade, a ratio of 1.046. With uniform traps alone the corrected gap is 2.00 eV. With the deep peak added it is
\[
\frac{2.203+0.003}{1.046}=2.11\ \text{eV}.
\]
The swing samples traps near the Fermi level where it is measured; it misses the peak deeper in the gap. A near-ideal swing is therefore not sufficient evidence that the correction is small.

## (g) Reading the gate instead of the reference electrode

**Question.** The gate has area \(A_G\) and capacitance \(C_G\) per area. Grounded metal of area \(A_m\) and capacitance \(C_m\) per area also touches the liquid, and the channel area is \(A\). What separation \(\Delta V_G\) appears at the gate?

**Solution.** The liquid is neutral overall, so the gate charge balances channel and metal:
\[
Q_G=A\,e(n-p+N)+A_mC_mV+\text{constant}.
\]
The additional drop at the gate is \(V_G-V=Q_G/(A_GC_G)\), apart from a constant. Define \(a=A_mC_m/(A_GC_G)\) and \(b=AC/(A_GC_G)\). Then
\[
V_G=(1+a)V+b\,\frac{e}{C}(n-p+N)+\text{constant}.
\]
Substituting \(V\) from part (b),
\[
eV_G=(1+a)\mu+(1+a+b)\frac{e^2}{C}(n-p+N)+\text{constant}.
\]
The tangent again removes the carriers' capacitive term. It leaves \((1+a)\) times the band terms and \((1+a+b)\) times the trap term, so
\[
\Delta V_G=(1+a)\Delta V+b\,\frac{eN_t}{C}.
\]
For \(a=0.05\) and \(b=0.01\) this is \(1.05\times2.203+0.01\times0.206=2.315\) V. Most of the added 0.11 V comes from the exposed metal, which the reference electrode excludes.

## (h) Consequence for the exciton binding energy

**Question.** The binding energy is inferred as \(e\Delta V\) minus the optical gap. How much do the traps distort it?

**Solution.** Use the screened attraction
\[
W(q)=\frac{e^2}{2\varepsilon_0q(\kappa+r_0q)},\qquad \kappa=2.5,\quad r_0=4.5\ \text{nm},
\]
and the trial state \(\psi=\sqrt{2/\pi}\,e^{-r/a_x}/a_x\), for which \(\langle k^2\rangle=1/a_x^2\). The Fourier transform of \(|\psi|^2\) is
\[
\rho(q)=\frac{4}{a_x^2}\int_0^\infty r\,e^{-2r/a_x}J_0(qr)\,dr=\left[1+(qa_x/2)^2\right]^{-3/2}.
\]
With reduced mass \(m_r=0.2\,m_e\), integrating \(-W\rho\) over \(d^2q/(2\pi)^2\) gives
\[
E(a_x)=\frac{\hbar^2}{2m_ra_x^2}-\frac{e^2}{4\pi\varepsilon_0}\int_0^\infty\frac{dq}{(\kappa+r_0q)[1+(qa_x/2)^2]^{3/2}} .
\]
The minimum, at \(a_x=1.36\) nm, gives a binding energy of at least 0.265 eV in this model, because a trial energy lies above the true ground state. Taking the corresponding 1.735 eV as the optical gap, the uncorrected separation would imply \(2.203-1.735=0.468\) eV. A 10% error in the gap has become a 77% error relative to the trial binding energy.

## (i) Interactions and real devices

**Question.** Which neglected effects could compete with the trap term?

**Solution.** First let added carriers interact, so that \(\mu=\mu(n)\). Without traps, \(eV=\mu(n)+e^2n/C\), and the tangent gives
\[
eV_e=eV-n\frac{d(eV)}{dn}=\mu(n)-n\frac{d\mu}{dn}.
\]
Capacitance still cancels, but a nonlinear \(\mu(n)\) shifts the intercept. Exchange at the Fermi circle, \(k_F=\sqrt{2\pi n}\), supplies such a term. Points inside the circle at distance \(q\) from a point on it span an angle \(2\arccos(q/2k_F)\), so
\[
\Sigma=-\int_0^{2k_F}\frac{q\,dq}{4\pi^2}\,2\arccos\!\left(\frac{q}{2k_F}\right)W(q).
\]
At the tangent density, \(\Sigma-n\,d\Sigma/dn\) summed over both bands is \(-0.28\) eV, larger in size than the trap term. This zero-temperature estimate omits correlation and screening by the carriers and ions. At \(10^{11}\) cm⁻² the corresponding zero-temperature shift, \(2\Sigma\), is \(-0.05\) eV. This overestimates its size at 300 K, where so few carriers are nondegenerate and spread over larger wavevectors, at which \(W\) is weaker. A low-density threshold with the thermal correction of part (e) is then less exposed to exchange, though still exposed to traps and to correlation. A classical linear-screening estimate with the same \(W\), without screening by the ions, puts the correlation shift there at about \(-0.1\) eV for both bands together. The Coulomb energy at the mean spacing is about 1.25 \(kT\), so linear screening gives only a rough size and probably overstates the shift. The estimate is still far larger than the exchange shift at 300 K, about \(-0.005\) eV, so the exchange figure should not be taken as a bound on the whole interaction effect.

The shape of the conductance curve also matters. If mobility grows as \(n^{s}\), conductance varies as \(n^{1+s}\), and each threshold moves outward by \(s/(1+s)\) times the distance from threshold to tangent point. For \(s=0.1\) the separation grows by 105 mV. If the double-layer drop is \((en/C)(1+0.1\,n/n_{\tan})\), with \(n_{\tan}\) the tangent density, each intercept moves inward by \(0.1\,en_{\tan}/C\), and the separation shrinks by 92 mV.

Three other effects are smaller here:

- Extra conduction valleys, if all have the same mobility, replace the intercept by the mean of \(E_i-kTd_i\), weighted by each valley's \(dn_i/d\mu\). Higher edges and larger thermal deficits compete. With a second K band 40 meV up (degeneracy 2, mass 0.4) and six valleys 50 meV up (mass 0.6), the net shift is 1.4 meV. This small value is a near-cancellation at that offset: moving the six valleys between 0 and 120 meV changes the shift from about \(-30\) to \(+15\) meV. With unequal mobilities the capacitive term no longer cancels: if the six valleys have half the mobility of the others, the ionic separation shrinks by about 30 mV instead.
- A 50 mV drain bias moves the electron threshold by 25 mV, half the bias, but changes the separation by less than 0.1 mV, since both thresholds move together.
- The vacuum field \(en/\varepsilon_0\) is 36 MV/cm at the tangent density. The field falls to zero across the layer, so take half of it as the average and divide by an assumed internal dielectric constant of 6, which gives \(F=3.0\) MV/cm. For an assumed change \(\alpha=10\) Å³ in polarizability volume, the Stark shift \(\tfrac12(4\pi\varepsilon_0\alpha)F^2\) is about 0.3 meV.

The gap, masses and capacitance are rough values in the regime of monolayer WSe₂ under an ionic liquid; the trap densities are illustrative and vary between samples. Of the effects estimated here, carrier interactions are the largest, roughly 0.3 V; the assumed variations of mobility and of capacitance each move the answer by about 0.1 V. Contact barriers can shift two-terminal thresholds further, so the derivation applies to the channel conductance, as in a four-probe measurement. The two tangent points are 3.36 V apart, comparable with the few volts over which many ionic liquids are usable, so leakage and reactions must be checked.

Trap equilibrium also needs care. With an assumed attempt rate of \(10^{12}\) s⁻¹, thermal emission takes about 0.01 s from the deep peak but \(6\times10^4\) s from midgap. Midgap traps can follow a practical sweep only if arriving carriers are captured quickly enough. If they do not, \(N_t\) must be replaced by the trap charge that actually changes between the thresholds. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
transport gap (input): 2.00 eV
temperature: 300 K
kT: 25.85 meV
mass, both bands: 0.4 m_e
ionic capacitance: 7.0 uF/cm2
oxide capacitance, 300 nm: 11.51 nF/cm2
band density of states: 1.671e+14 /(eV cm2)
tangent density: 2.0e+13 /cm2
tangent depth x, each band: 4.620
thermal deficit, both bands: 2.87 meV
uniform traps: 2.0e+12 /(eV cm2)
trap peak density: 5.0e+12 /cm2
trap peak depth below E_c: 0.60 eV
trap peak width (sigma): 0.05 eV
total in-gap traps: 9.00e+12 /cm2
trap term, ionic gate: 0.2060 V
separation, ionic, no traps: 1.9971 V
separation, oxide, no traps: 1.9971 V
separation, ionic, traps: 2.2030 V
same from the formula: 2.2031 V
separation, oxide, traps: 127.2 V
constant-density threshold at: 1.0e+11 /cm2
its thermal term: -0.1941 eV
its separation, ionic, no traps: 1.8105 V
its separation, oxide, no traps: 4.5898 V
its separation, ionic, traps: 2.0075 V
ideal swing: 59.53 mV/decade
swing with traps: 62.27 mV/decade
swing-corrected gap, uniform traps: 1.9993 eV
swing-corrected gap, all traps: 2.1087 eV
exposed-metal ratio a: 0.05
channel ratio b: 0.01
gate-electrode separation, traps: 2.3152 V
ring, repulsion 0.8: plateau width: 3.5088 (model)
ring, repulsion 0.8: neutral gap: 2.8058 (model)
ring, repulsion 0: plateau width: 2.0000 (model)
ring, repulsion 0: neutral gap: 2.0000 (model)
surroundings' dielectric constant: 2.5
screening length: 4.5 nm
exciton binding (variational): 0.2650 eV
exciton trial radius: 1.36 nm
model optical gap: 1.7350 eV
binding if traps ignored: 0.4680 eV
exchange shift, tangent readout: -0.2755 eV
exchange shift, low density, T=0: -0.0525 eV
higher-valley shift: 1.4 meV
shift, mobility as n^0.1: 105.2 mV
shift, 10% bend of drop: -91.6 mV
drain bias: 50 mV
drain-bias shift, one threshold: 24.73 mV
drain-bias shift, separation: -0.058 mV
vacuum field at tangent: 36.2 MV/cm
Stark shift size (rough): 0.32 meV
trap-peak emission time (rough): 1.2e-02 s
midgap emission time (rough): 6.3e+04 s
voltage span between tangents: 3.36 V
```
